# Capacitance change from interface charge in a depleted MOS capacitor

## Result

A metal–oxide–silicon capacitor is held in depletion at a fixed gate voltage. Let $C$ be its high-frequency capacitance per area, $C_{ox}$ that of the oxide alone, $\varepsilon_s$ the permittivity of silicon and $N$ the net doping. A small change $\delta Q$ of the charge per area at the Si/SiO$_2$ interface changes the capacitance by

$$\delta C=s\,\frac{C^3}{q\,\varepsilon_s N\,C_{ox}}\,\delta Q ,\qquad s=+1\ (\text{n-type}),\quad s=-1\ (\text{p-type}). \tag{1}$$

Here $q>0$ is the elementary charge. SI relations are used, with lengths in cm or nm. The cube is that of the total capacitance, not of the silicon part alone. When interface traps on n-type silicon emit electrons, $\delta Q$ is positive and $C$ rises. Equation (1) turns that transient into a number of emitted electrons.

## Simplest case: n-type silicon with a sharp depletion edge

Let $x$ run from the interface into the silicon, and let the potential $\phi$ vanish deep in the bulk. A negative gate voltage drives electrons away from $0<x<W$ and leaves the donor charge density $+qN$. Beyond $W$ the silicon is neutral. I assume that there is no inversion layer and that no trap in the bulk changes its charge.

Poisson's equation in the layer is $\phi''=-qN/\varepsilon_s$. Both $\phi$ and $\phi'$ vanish at $x=W$, so

$$\phi(x)=-\frac{qN}{2\varepsilon_s}(W-x)^2 .$$

The band bending $\psi=-\phi(0)$ is therefore

$$\psi=\frac{qNW^2}{2\varepsilon_s}. \tag{2}$$

Let $V$ be the gate voltage measured from flat band in the initial trap state. This choice absorbs the work-function difference and the initial interface charge, so only the change $\delta Q$ appears below. Neutrality of the whole structure gives the gate charge, again relative to flat band:

$$Q_g=-(qNW+\delta Q).$$

The voltage across the oxide is $V-\phi(0)=V+\psi=Q_g/C_{ox}$. Hence

$$V=-\psi-\frac{qNW+\delta Q}{C_{ox}},\qquad |V|=\frac{qNW^2}{2\varepsilon_s}+\frac{qNW+\delta Q}{C_{ox}}. \tag{3}$$

**Capacitance.** The ac signal is taken to be so fast that the interface traps keep their charge during a cycle. Then $\delta Q$ is constant, and an ac change of $V$ moves only the layer edge:

$$dQ_g=-qN\,dW,\qquad dV=-qN\left(\frac{W}{\varepsilon_s}+\frac1{C_{ox}}\right)dW .$$

Their ratio $C=dQ_g/dV$ gives

$$\frac1C=\frac1{C_{ox}}+\frac{W}{\varepsilon_s}. \tag{4}$$

**Slow change of the interface charge.** Now $V$ is fixed and $\delta Q$ appears. To first order, (3) requires

$$0=qN\left(\frac{W}{\varepsilon_s}+\frac1{C_{ox}}\right)\delta W+\frac{\delta Q}{C_{ox}} .$$

By (4) the bracket is $1/C$, so

$$\delta W=-\frac{C}{C_{ox}}\,\frac{\delta Q}{qN}. \tag{5}$$

Differentiating (4) gives $-\delta C/C^2=\delta W/\varepsilon_s$, or $\delta C=-C^2\,\delta W/\varepsilon_s$. Inserting (5) yields (1) with $s=+1$. Two factors of $C$ come from differentiating $1/C$, and the third from the voltage balance.

Equation (5) also shows where the compensating charge sits. The silicon layer loses the charge $(C/C_{ox})\,\delta Q$, and the gate supplies the remaining fraction $1-C/C_{ox}$. Only the first part moves the layer edge and is seen in $C$.

**p-type silicon.** The layer charge is now $-qN$ and $V$ is positive. The balance reads

$$V=\frac{qNW^2}{2\varepsilon_s}+\frac{qNW-\delta Q}{C_{ox}} .$$

The sign in front of $\delta Q$ is reversed while (4) is unchanged. A positive $\delta Q$ widens the layer, and $C$ falls: $s=-1$.

## Limits of the simple case

Write $C_s=\varepsilon_s/W$ for the silicon part, so that $C=C_sC_{ox}/(C_s+C_{ox})$.

*Oxide thickness, at fixed $W$ and $N$.* The factor that depends on the oxide is

$$\frac{C^3}{C_{ox}}=\frac{C_s^3C_{ox}^2}{(C_s+C_{ox})^3}.$$

For a very thin oxide, $C_{ox}\gg C_s$, this tends to $C_s^3/C_{ox}$ and vanishes, because the nearby gate compensates nearly all of the interface charge. For a very thick oxide it tends to $C_{ox}^2$ and vanishes too, because the oxide dominates the series capacitance. The logarithmic derivative with respect to $C_{ox}$ is zero when $2/C_{ox}=3/(C_s+C_{ox})$. The signal per area is thus largest at $C_{ox}=2C_s$.

*Doping, at fixed $V$.* The factor $1/N$ in (1) describes a comparison at equal $C$. At equal gate voltage $C$ itself depends on $N$. If $C_s\ll C_{ox}$, most of the voltage lies in the silicon, and (2) gives $C^2\approx\varepsilon_s^2/W^2=q\varepsilon_sN/(2|V|)$. Then

$$\frac{\delta C}{C}=\frac{C^2\,\delta Q}{q\varepsilon_sN\,C_{ox}}\approx\frac{\delta Q}{2|V|\,C_{ox}} .$$

In this limit the relative signal doesn't depend on doping, and the absolute signal grows as $N^{1/2}$.

## A worked case

Take n-type silicon with $N=10^{16}$ cm$^{-3}$, 20 nm of oxide, relative permittivities 11.7 and 3.9, and $V=-0.75$ V at 300 K. The traps emit $10^{10}$ electrons per cm$^2$, so $\delta Q=1.602$ nC/cm$^2$.

The oxide is equivalent to a silicon thickness $\varepsilon_s/C_{ox}=20\times11.7/3.9=60$ nm. With $\varepsilon_s/(qN)=6.466\times10^4$ nm$^2$/V, the positive root of (3) at $\delta Q=0$ is

$$W=-60+\sqrt{60^2+2(6.466\times10^4)(0.75)}=257\ \text{nm}.$$

The band bending is 0.511 V, and the oxide takes the other 0.239 V. Since $C_{ox}=172.66$ nF/cm$^2$,

$$C=172.66\times\frac{60}{60+257.16}=32.66\ \text{nF/cm}^2 .$$

The added charge equals that of a donor layer of thickness $10^{10}/10^{16}$ cm $=10$ nm. The edge moves by the fraction $C/C_{ox}=0.189$ of this, so $\delta W=-1.89$ nm. The relative change is

$$\frac{\delta C}{C}=-\frac{C\,\delta W}{\varepsilon_s}=\frac{1.892}{317.16}=5.97\times10^{-3},$$

and $\delta C=0.195$ nF/cm$^2$. For a gate of area $10^{-3}$ cm$^2$ this is about 0.2 pF on 33 pF.

Here $C_{ox}/C_s=257/60=4.3$. At the same $W$ and $N$, the signal is 84% of its maximum over oxide thickness.

## First generalization: a change that need not be small

Equation (3) can be solved without linearizing. Multiply it by $2/(q\varepsilon_sN)$ and move $\delta Q$ to the left:

$$\frac{2}{q\varepsilon_sN}\left(|V|-\frac{\delta Q}{C_{ox}}\right)=\frac{W^2}{\varepsilon_s^2}+\frac{2W}{\varepsilon_sC_{ox}} .$$

Adding $1/C_{ox}^2$ completes the square of (4):

$$\frac1{C^2}=\frac1{C_{ox}^2}+\frac{2}{q\varepsilon_sN}\left(|V|-\frac{\delta Q}{C_{ox}}\right). \tag{6}$$

Within this model $1/C^2$ is linear in the interface charge. Let $C_0$ be the capacitance before the change, and $x=C_0^2\,\delta Q/(q\varepsilon_sNC_{ox})$ the relative change predicted by (1). Then $1/C^2=(1-2x)/C_0^2$, and

$$C=C_0(1-2x)^{-1/2}=C_0\left(1+x+\tfrac32x^2+\dots\right). \tag{7}$$

The next term is the fraction $3x/2$ of the linear one. This sets the meaning of "small" in (1): $|x|\ll1$.

The limit $\delta Q\to|V|C_{ox}$ brings the silicon to flat band. In the example that takes $0.75\times172.66=129$ nC/cm$^2$, or $8\times10^{11}$ charges per cm$^2$. Equation (6) then gives $C=C_{ox}$, which cannot be trusted, because a sharp edge has no meaning when $W$ has shrunk to nothing. Mobile carriers must be included.

## Second generalization: an arbitrary silicon capacitance

Let the silicon hold the charge $Q_s(\psi)$ per area, positive for n-type depletion, with $C_s=dQ_s/d\psi$. All of this charge is assumed to follow both the slow change and the ac signal, so that one $C_s$ serves for both. The balance is $|V|=\psi+(Q_s+\delta Q)/C_{ox}$, and $1/C=1/C_{ox}+1/C_s$ as before. At fixed $V$,

$$\delta\psi+\frac{C_s\,\delta\psi+\delta Q}{C_{ox}}=0\quad\Rightarrow\quad \delta\psi=-\frac{\delta Q}{C_{ox}+C_s}=-\frac{C\,\delta Q}{C_sC_{ox}} .$$

The series formula gives $\delta C=(C^2/C_s^2)(dC_s/d\psi)\,\delta\psi$. Therefore

$$\delta C=\frac{C^3}{C_{ox}}\left(-\frac1{C_s^3}\frac{dC_s}{d\psi}\right)\delta Q=\frac{C^3}{C_{ox}}\left[\frac12\frac{d}{d\psi}\frac1{C_s^2}\right]\delta Q . \tag{8}$$

Under that assumption the factor $C^3/C_{ox}$ follows from the series connection alone. Holes that follow the slow change but not the signal break the assumption: they enlarge the $C_s$ in $\delta\psi$ but not the one in $C$. For the doping and oxide of the worked case in equilibrium, they lower the slope below (1) by about 0.01% at $-0.75$ V, 1% at $-0.9$ V and 19% at $-1.0$ V. The silicon enters through the bracket, which equals $1/(q\varepsilon_sN)$ for a sharp edge in uniform doping.

**Mobile electrons.** With $v_T=kT/q$ and non-degenerate statistics, the electron density is $Ne^{\phi/v_T}$, and

$$\phi''=-\frac{qN}{\varepsilon_s}\left(1-e^{\phi/v_T}\right).$$

Multiply by $2\phi'$ and integrate from the bulk, where $\phi=\phi'=0$, to the interface, where $\phi=-\psi$:

$$\phi'(0)^2=\frac{2qN}{\varepsilon_s}\left(\psi-v_T+v_Te^{-\psi/v_T}\right).$$

Gauss's law gives $Q_s=\varepsilon_s\phi'(0)$, so

$$Q_s^2=2q\varepsilon_sN\left(\psi-v_T+v_Te^{-\psi/v_T}\right). \tag{9}$$

*Limit of strong depletion.* When $\psi\gg v_T$ the exponential can be dropped. Define $W=Q_s/(qN)$. Then $\psi=qNW^2/(2\varepsilon_s)+v_T$, which is (2) with a constant added. The derivatives are unchanged, so (1) survives with the actual $C$. Equation (6) survives with $|V|$ replaced by $|V|-v_T$. The electron tail acts as a shift of the gate voltage by $kT/q$, which is 25.9 mV at 300 K.

*Limit of flat band.* Put $u=\psi/v_T\ll1$. The bracket in (9) becomes $v_T(u^2/2-u^3/6)$, hence

$$Q_s\approx\sqrt{q\varepsilon_sNv_T}\,\left(u-\frac{u^2}{6}\right),\qquad C_s\approx\sqrt{\frac{q\varepsilon_sN}{v_T}}\left(1-\frac u3\right).$$

Thus $1/C_s^2\approx(v_T+\tfrac23\psi)/(q\varepsilon_sN)$, and the bracket in (8) is $1/(3q\varepsilon_sN)$. At flat band the true change is one third of what (1) predicts.

## Numerical test of these stages

The nonlinear equation for $\phi$ was solved on a grid through oxide and silicon, with minority carriers left out. The capacitance was taken from the linear response of the gate charge. Equation (2) served only to choose the length of the grid; otherwise none of (1) to (9) enters that calculation.

Four structures tested the sign and size of (1):

- n-type, $10^{16}$ cm$^{-3}$, 20 nm, $-0.75$ V
- p-type, $10^{16}$ cm$^{-3}$, 20 nm, $+0.75$ V
- n-type, $10^{17}$ cm$^{-3}$, 10 nm, $-1.0$ V
- p-type, $3\times10^{15}$ cm$^{-3}$, 50 nm, $+1.5$ V

The largest relative deviation of $dC/dQ$ from (1), with the solved $C$ inserted, was $1.4\times10^{-6}$. This figure is the error of the central difference, taken with a step of $10^9$ charges per cm$^2$; for a vanishing step the deviation caused by the electron tail is below $10^{-7}$ in these structures. With doping and oxide of the worked case fixed and four gate voltages from $-0.5$ to $-1.5$ V, the fitted power of $C$ was 2.9998. At $-1.0$ and $-1.5$ V, and in the fourth structure above, the band bending exceeds $2v_T\ln(N/n_i)$ (at $-1.0$ V only just, 0.722 against 0.714 V), where $n_i\approx10^{10}$ cm$^{-3}$ is the intrinsic density, so an inversion layer would form in equilibrium. There the test describes deep depletion, the state before that layer has formed. At $-0.05$ V the ratio of the solved slope to (1) fell to 0.48, between the two limits $1/3$ and 1.

For the worked case the solution gives $C=33.220$ nF/cm$^2$, as does (6) with the $kT/q$ shift. The sharp-edge value, 32.66, is 1.7% lower. The cube turns this into a 5% difference in $\delta C$: the linear law gives 0.195 with the sharp-edge $C$ and 0.205 nF/cm$^2$ with the solved one. A measured $C$ is therefore the right one to insert.

After emission the solved capacitance is 33.427 nF/cm$^2$, a rise of 0.207. This exceeds the linear 0.205 by about the 0.93% that $3x/2$ predicts for $x=6.17\times10^{-3}$. Read backwards, the linear law gives $1.009\times10^{10}$ emitted electrons per cm$^2$. The difference of $1/C^2$ gives $1.000\times10^{10}$, the number put in.

## Third generalization: graded doping and charge inside the oxide

**Graded doping.** Let the doping be $N(x)$ and the edge sharp. Integrating Poisson's equation twice gives $\psi=\int_0^W qN(x)\,x\,dx/\varepsilon_s$. Moving the edge changes

$$d\psi=\frac{qN(W)W}{\varepsilon_s}\,dW,\qquad dQ_s=qN(W)\,dW,$$

so $C_s=\varepsilon_s/W$ again. The bracket in (8) is

$$\frac12\frac{d}{d\psi}\frac{W^2}{\varepsilon_s^2}=\frac{W}{\varepsilon_s^2}\frac{dW}{d\psi}=\frac{1}{q\varepsilon_sN(W)} .$$

For a sharp edge the doping in (1) is that at the depletion edge, where charge is actually uncovered. Mobile electrons spread the edge over a few Debye lengths, $\sqrt{\varepsilon_sv_T/(qN)}=41$ nm at $10^{16}$ cm$^{-3}$, so $N(W)$ is accurate only where the doping varies slowly on that scale. This was tested with $N(x)=10^{16}(1+x/300\ \text{nm})$ cm$^{-3}$, the other settings kept, by integrating the charge numerically and finding $W$ as a root. The slope agreed with (1) to the four decimals printed when $N(W)$ was used. With the surface doping, the true slope was only 0.59 of the prediction.

**Charge inside the oxide.** Let the sheet $\delta Q$ lie at distance $d$ from the interface in an oxide of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$. The displacement is $Q_g$ between gate and sheet, and $Q_g+\delta Q$ between sheet and silicon. The oxide voltage is

$$V+\psi=\frac{Q_g(t_{ox}-d)+(Q_g+\delta Q)d}{\varepsilon_{ox}}=\frac{Q_g}{C_{ox}}+\frac{d}{t_{ox}}\frac{\delta Q}{C_{ox}} .$$

Inserting $Q_g=-(Q_s+\delta Q)$ gives

$$V+\psi=-\frac{Q_s}{C_{ox}}-\left(1-\frac{d}{t_{ox}}\right)\frac{\delta Q}{C_{ox}} .$$

The charge acts with weight $1-d/t_{ox}$. At the interface the weight is one, and at the gate it is zero. The grid solution gave 0.950 and 0.750 for depths of 1 and 5 nm in the 20 nm oxide.

**Holding the capacitance instead.** For charge at the interface, $V$ and $\delta Q$ enter the balance in the combination $V+\delta Q/C_{ox}$. A gate shift $\delta V=-\delta Q/C_{ox}$ therefore restores $\psi$ and $C$. In the example it is $-9.28$ mV. This relation contains neither $N$ nor $C$, and it needs no small $\delta Q$.

## Reading a transient

Suppose a filling pulse loads interface traps with electrons, and the gate then returns to depletion. If one level holds $n_0$ electrons per area and emits them with time constant $\tau$ without recapture, then $\delta Q(t)=qn_0(1-e^{-t/\tau})$. By (1) the capacitance rises with the same $\tau$. The quadratic term in (7) adds a small part decaying as $e^{-2t/\tau}$, which is absent if $1/C^2$ is recorded.

The time constant follows from detailed balance. In equilibrium, with unit degeneracy factor, a trap at the Fermi level is filled half of the time. The capture rate $\sigma vn$ of an empty trap then equals the emission rate $1/\tau$ of a filled one, and the electron density is $n=N_ce^{-E/kT}$. Hence $1/\tau=\sigma vN_ce^{-E/kT}$ for a trap at depth $E$ below the conduction band. Rough values are a cross-section $\sigma=10^{-15}$ cm$^2$, a thermal speed $v=2\times10^7$ cm/s and a density of states $N_c=2.8\times10^{19}$ cm$^{-3}$. For $E=0.50$ eV they give $\tau=0.45$ ms. This is a zero-field rate. If the emptied trap is positively charged, the surface field of 0.04 MV/cm lowers its Coulomb barrier by up to about 44 meV, which can shorten $\tau$ by a factor of roughly 2 to 5.

The electron density at the depleted surface is so low that the capture rate is about 0.4 s$^{-1}$, against an emission rate of about 2200 s$^{-1}$. Electron recapture is negligible. Holes need a separate look: the band bending of 0.52 V exceeds $v_T\ln(N/n_i)=0.36$ V, so the surface is weakly inverted. With a surface electron density of $2\times10^7$ cm$^{-3}$, the equilibrium hole density is $n_i^2/n\approx5\times10^{12}$ cm$^{-3}$, and with the same $\sigma v$ a filled trap would capture a hole at about $9\times10^4$ s$^{-1}$, some 40 times the emission rate. The hole sheet, about $3\times10^6$ cm$^{-2}$, is far too small to empty $10^{10}$ traps per cm$^2$. The transient therefore has the emission time $\tau$ only while new holes are supplied, by generation or from the gate edge, much more slowly than $n_0/\tau\approx2\times10^{13}$ cm$^{-2}$s$^{-1}$; otherwise the traps empty faster. All three rates are below the angular frequency $6.3\times10^6$ s$^{-1}$ of a 1 MHz signal, the largest by a factor of about 70, so this trap is frozen during the ac cycle, as (4) requires. The surface Fermi level lies 0.72 eV below the band edge. In equilibrium, traps well above it are empty and those well below it are filled. With equal cross-sections, however, a trap deeper than $v_T\ln(N_c/n_i)=0.56$ eV emits holes faster than electrons (at 0.65 eV, about $6\times10^3$ against 7 s$^{-1}$). Traps between 0.56 and 0.72 eV therefore stay mostly filled while the surface lacks holes, and they empty only as holes are supplied, not with the $\tau$ given above.

## Beside a real capacitor

The parameters are roughly those of a silicon test capacitor; 20 nm is thick compared with the gate oxide of a modern logic transistor. With no standing interface charge the oxide field is 0.12 MV/cm (a standing $+10^{11}$ cm$^{-2}$ would add about 0.05 MV/cm), and the peak silicon field is 0.04 MV/cm, against rough breakdown fields of 10 and 0.3 MV/cm. The tunnelling factor through the whole oxide, for a rough 3.1 eV barrier and mass ratio 0.4, is near $10^{-99}$. The equilibrium hole sheet is about $3\times10^6$ cm$^{-2}$, or 0.03% of the emitted density. Degeneracy is negligible, since $N/N_c=4\times10^{-4}$. A patch of radius $W$ holds about 21 emitted charges. If they are placed at random and the patches are treated as independent capacitors in parallel, the mean square of the charge in a patch exceeds the square of its mean by the fraction $1/21$. The quadratic term in (7) then changes $\delta C$ by roughly $(3x/2)/21\approx0.04$%; a larger standing charge would need its own estimate. Real devices depart from the model more through doping and trap position. An edge doping wrong by 10% makes the inferred charge wrong by 10%, and traps 1 nm inside the oxide lower the signal by 5%.

At 150 K the grid solution still follows (1), but it assumes ionized donors everywhere. For a rough donor depth of 45 meV, 94% of donors in the neutral bulk are ionized at that temperature, against 99.6% at 300 K. Inside the depleted layer the donors are fully ionized, so for $\psi\gg v_T$ partial ionization only changes the constant subtracted from $\psi$ in (9). As long as the donors follow the ac signal, the $N$ in (1) remains the full donor density, not the bulk electron density.

The law fails when the surface approaches flat band, when an inversion layer screens the silicon, when traps follow the ac signal, or when bulk traps emit in the same time window. In the last case the transient contains a second charge, which (1) would wrongly assign to the interface. The remaining digits are in the numerical output.

## Calculated quantities

```
doping N (n-type): 1.0e+16 cm^-3
oxide thickness: 20.0 nm
relative permittivity Si, SiO2: 11.7, 3.9
gate voltage from flat band: -0.75 V
temperature: 300 K; kT/q: 25.85 mV
emitted electrons: 1.0e+10 cm^-2; dQ: 1.6022 nC/cm^2
C_ox: 172.66 nF/cm^2
depletion model, width W: 257.16 nm
depletion model, band bending: 0.5114 V
depletion model, oxide voltage: 0.2386 V
depletion model, C: 32.664 nF/cm^2
depletion model, linear dW: -1.892 nm
depletion model, linear dC: 0.1948 nF/cm^2
depletion model, linear dC/C: 5.965e-03
full solver, band bending: 0.5163 V
full solver, C before: 33.2202 nF/cm^2
full solver, C after: 33.4271 nF/cm^2
full solver, dC: 0.2069 nF/cm^2
linear law with solved C, dC: 0.2050 nF/cm^2
linear law with solved C, x = dC/C: 6.170e-03
next-order share of dC, 3x/2: 0.93 %
depletion C with kT/q shift: 33.2202 nF/cm^2
recovered density, linear law: 1.0094e+10 cm^-2
recovered density, finite law: 1.0000e+10 cm^-2
gate shift that restores C: -9.28 mV
largest deviation of law, four structures: 1.4e-06
fitted power of C: 2.9998
solver/law at -0.05 V (near flat band): 0.482
solver/law at 150 K: 1.00000
graded doping, ratio with edge N: 1.0000
graded doping, ratio with surface N: 0.5904
weight of charge 1 nm, 5 nm in oxide: 0.950, 0.750
rough inputs n_i, N_c (300 K): 1.0e+10, 2.8e+19 cm^-3
equilibrium hole sheet: 3.1e+06 cm^-2
degeneracy measure N/N_c: 3.6e-04
rough donor depth: 45 meV
ionized donors in neutral bulk, 300 K: 0.9960
ionized donors in neutral bulk, 150 K: 0.942
oxide field: 0.119 MV/cm (rough limit 10)
peak Si field: 0.040 MV/cm (rough limit 0.3)
rough barrier, mass ratio: 3.1 eV, 0.4
log10 of oxide tunnelling factor: -99
rough cross-section, speed: 1e-15 cm^2, 2e+07 cm/s
surface Fermi level below band edge: 0.722 eV
electron capture rate at surface: 4.24e-01 s^-1
angular frequency at 1 MHz: 6.28e+06 s^-1
emission time, trap 0.50 eV deep: 0.448 ms
emitted charges in a patch of radius W: 20.8
random-placement share of dC (estimate): 0.045 %
```
